# Dipole shielding at the nucleus: exact, coupled and uncoupled Hartree-Fock: verification in Python

```python
"""
Dipole shielding of a nucleus in a uniform static field F along z.
Claim: the electrons produce the field -gamma*F at the nucleus, gamma = N/Z,
exactly and in coupled Hartree-Fock (HF); a frozen Fock operator breaks this.
N: electrons, Z: nuclear charge. Atomic units; perturbation +F*z per electron.
Closed s shells: orbital P(r)*Y00/r acquires the first-order part u(r)*Y10/r.
S: electronic force term left uncancelled in the uncoupled approximation,
so that Z*gamma_uncoupled = N + S.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import eval_genlaguerre, gammaln
from pyscf import gto, scf

ROOT3 = np.sqrt(3.0)
FULL = 48    # radial functions per angular momentum


def radial_grid(lam, q=20):
    """Gauss points, weights and the matrix of integrals from 0 to r_i."""
    edges = np.array([0, .5, 1.5, 3.5, 7, 12, 18, 26, 36, 48, 62, 78, 96,
                      116, 140, 165, 195, 230, 270, 320]) / (2 * lam)
    t, w = leggauss(q)
    V = legvander(t, q)
    integ = np.empty((q, q))
    integ[:, 0] = t + 1
    for k in range(1, q):
        integ[:, k] = (V[:, k + 1] - V[:, k - 1]) / (2 * k + 1)
    half_norm = (2 * np.arange(q) + 1) / 2
    A = integ @ (half_norm[:, None] * V[:, :q].T * w)
    n_el = len(edges) - 1
    r, wt = np.empty(n_el * q), np.empty(n_el * q)
    C = np.zeros((n_el * q, n_el * q))
    for e in range(n_el):
        h = (edges[e + 1] - edges[e]) / 2
        s = slice(e * q, (e + 1) * q)
        r[s] = edges[e] + h * (t + 1)
        wt[s] = h * w
        C[s, s] = h * A
        C[(e + 1) * q:, s] = h * w
    return r, wt, C


def laguerre_basis(l, lam, M, r):
    """Orthonormal radial functions r^(l+1)*polynomial*exp(-lam*r)."""
    x, a = 2 * lam * r, 2 * l + 2
    B, dB = np.empty((len(r), M)), np.empty((len(r), M))
    for n in range(M):
        norm = np.exp(0.5 * ((2 * l + 3) * np.log(2 * lam)
                             + gammaln(n + 1) - gammaln(n + a + 1)))
        L = eval_genlaguerre(n, a, x)
        dL = -eval_genlaguerre(n - 1, a + 1, x) if n > 0 else 0 * x
        decay = norm * np.exp(-x / 2)
        B[:, n] = decay * r**(l + 1) * L
        dB[:, n] = decay * ((l + 1) * r**l * L
                            + r**(l + 1) * (2 * lam * dL - lam * L))
    return B, dB


def solve_ion(Z, nocc, lam, M=FULL):
    """HF ground state, then coupled and uncoupled dipole response."""
    r, w, C = radial_grid(lam)
    Y = [r[:, None]**(-k - 1) * C * r**k
         + r[:, None]**k * (w - C) * r**(-k - 1.0) for k in (0, 1)]
    basis, deriv, core = [], [], []
    for l in (0, 1):
        B, dB = laguerre_basis(l, lam, M, r)
        assert np.allclose(B.T @ (w[:, None] * B), np.eye(M), atol=1e-9)
        pot = l * (l + 1) / (2 * r**2) - Z / r
        core.append(0.5 * dB.T @ (w[:, None] * dB)
                    + B.T @ ((w * pot)[:, None] * B))
        basis.append(B)
        deriv.append(dB)

    def fock(l, P):
        B = basis[l]
        J = Y[0] @ np.sum(P**2, axis=1)
        F = core[l] + B.T @ ((2 * w * J)[:, None] * B)
        for b in range(nocc):
            PB = P[:, b, None] * B
            F -= PB.T @ (w[:, None] * (Y[l] @ PB)) / (2 * l + 1)
        return (F + F.T) / 2

    F = core[0]
    c = eigh(F)[1][:, :nocc]
    converged = False
    for _ in range(600):
        F = 0.5 * F + 0.5 * fock(0, basis[0] @ c)
        new = eigh(F)[1][:, :nocc]
        change = np.abs(new @ new.T - c @ c.T).max()
        c = new
        # rounding noise grows with the largest kinetic energy in the basis
        if change < 1e-9:
            converged = True
            break
    assert converged
    eps, vec = eigh(fock(0, basis[0] @ c))
    c = vec[:, :nocc]
    P, dP = basis[0] @ c, deriv[0] @ c
    Bp, Fp = basis[1], fock(1, P)

    def induced(a, b):
        """Effect on orbital a of the field induced by the response of b."""
        Pa, Pb = P[:, a], P[:, b]
        return (4 / 3 * Pa[:, None] * Y[1] * Pb - np.diag(Y[0] @ (Pa * Pb))
                - Pb[:, None] * Y[1] * Pa / 3)

    G = [[induced(a, b) for b in range(nocc)] for a in range(nocc)]
    rhs = -np.concatenate([Bp.T @ (w * r * P[:, a]) / ROOT3
                           for a in range(nocc)])
    frozen = np.zeros((M * nocc, M * nocc))
    coupling = np.zeros_like(frozen)
    for a in range(nocc):
        sa = slice(a * M, (a + 1) * M)
        frozen[sa, sa] = Fp - eps[a] * np.eye(M)
        for b in range(nocc):
            sb = slice(b * M, (b + 1) * M)
            coupling[sa, sb] = Bp.T @ (w[:, None] * (G[a][b] @ Bp))

    def analyse(coef):
        u = Bp @ coef.reshape(-1, M).T
        shells = -4 / ROOT3 * (w / r**2) @ (P * u)
        alpha = -4 / ROOT3 * np.sum((w * r) @ (P * u))
        S = 0.0
        for a in range(nocc):
            g = sum(G[a][b] @ u[:, b] for b in range(nocc))
            S += 4 / ROOT3 * np.sum(w * (dP[:, a] - P[:, a] / r) * g)
        return dict(gamma=shells.sum(), shells=shells, alpha=alpha, S=S, u=u)

    out = dict(eps=eps[:nocc],
               coupled=analyse(np.linalg.solve(frozen + coupling, rhs)),
               uncoupled=analyse(np.linalg.solve(frozen, rhs)))
    if nocc == 1:
        # same occupied orbital, but the frozen repulsion is the local J(r)
        J = Y[0] @ P[:, 0]**2
        H = core[1] + Bp.T @ ((w * J)[:, None] * Bp) - eps[0] * np.eye(M)
        loc = analyse(np.linalg.solve(H, rhs))
        enclosed = C @ P[:, 0]**2
        loc['excess'] = -4 / ROOT3 * np.sum(
            w * P[:, 0] * loc['u'][:, 0] * enclosed / r**2)
        out['local'] = loc
    return out


# ---- exact theorem: correlated two-electron model in one dimension ----
def model_force_ratio(invariant, field=0.01, n=64, h=0.3):
    """Force of the fixed centre on the electrons, divided by the field."""
    x = (np.arange(n) - (n - 1) / 2) * h
    d = np.subtract.outer(np.arange(n), np.arange(n))
    T = np.where(d == 0, np.pi**2 / 6,
                 (-1.0)**np.abs(d) / np.where(d == 0, 1, d)**2) / h**2
    v = -2 / np.sqrt(x**2 + 1)
    dv = 2 * x / (x**2 + 1)**1.5
    W = 1 / np.sqrt(np.subtract.outer(x, x)**2 + 1)
    if not invariant:
        W = W * (1 + 0.5 * np.exp(-np.add.outer(x, x)**2))
    one = v + field * x
    U = one[:, None] + one[None, :] + W

    def apply(y):
        y = y.reshape(n, n)
        return (T @ y + y @ T + U * y).ravel()

    op = LinearOperator((n * n, n * n), matvec=apply, dtype=float)
    start = np.exp(-np.add.outer(x**2, x**2) / 2).ravel()
    psi = eigsh(op, k=1, which='SA', ncv=40, tol=1e-12, v0=start)[1][:, 0]
    dens = 2 * np.sum(psi.reshape(n, n)**2, axis=1)
    return -np.sum(dens * dv) / field


exact_ratio = model_force_ratio(True)
broken_ratio = model_force_ratio(False)
assert abs(exact_ratio - 2) < 2e-4
assert abs(broken_ratio - 2) > 0.01
print("1D correlated model, 2 electrons, field 0.01 a.u.")
print(f" centre force/field, invariant repulsion: {exact_ratio:.5f}")
print(f" same, non-invariant repulsion: {broken_ratio:.5f}")

# ---- Hartree-Fock ions: name -> (Z, occupied s shells, basis exponent) ----
ions = {'H-': (1, 1, 0.9), 'He': (2, 1, 2.5), 'Li+': (3, 1, 4.0),
        'Be': (4, 2, 3.0), 'B+': (5, 2, 4.0)}
results = {}
print(f"Shielding factors gamma (dimensionless), HF, {FULL} functions per l")
print(" ion  N  Z   N/Z      coupled   uncoupled  S/Z")
for name, (Z, nocc, lam) in ions.items():
    res = results[name] = solve_ion(Z, nocc, lam)
    N = 2 * nocc
    cp, un = res['coupled'], res['uncoupled']
    print(f" {name:3s}  {N}  {Z}  {N/Z:.5f}  {cp['gamma']:.5f}"
          f"   {un['gamma']:.5f}   {un['S']/Z:+.5f}")
    assert abs(cp['gamma'] - N / Z) < 1e-5
    assert abs(un['gamma'] - N / Z) > 1e-3
    assert abs(Z * un['gamma'] - N - un['S']) < 1e-4
print("Polarizability (a.u.): coupled, uncoupled")
for name, res in results.items():
    print(f" {name:3s} {res['coupled']['alpha']:.4f}"
          f"  {res['uncoupled']['alpha']:.4f}")
print("Frozen local Hartree potential: gamma, excess over N/Z")
for name in ('H-', 'He', 'Li+'):
    Z, loc = ions[name][0], results[name]['local']
    print(f" {name:3s} {loc['gamma']:.5f}  {loc['excess']/Z:+.5f}")
    assert abs(Z * loc['gamma'] - 2 - loc['excess']) < 1e-4
    assert loc['gamma'] > 2 / Z

# ---- Be: the deviation from N/Z falls as the basis grows ----
be_small = abs(solve_ion(*ions['Be'], M=30)['coupled']['gamma'] - 1)
be_full = abs(results['Be']['coupled']['gamma'] - 1)
print(f"Be coupled |gamma-N/Z|: {be_small:.1e} with 30 functions,"
      f" {be_full:.1e} with {FULL}")
assert be_full < be_small / 5

# ---- worked example: B+ ----
boron = results['B+']
applied = 100.0
print("B+ worked example")
print(f" orbital energies 1s, 2s: {boron['eps'][0]:.5f},"
      f" {boron['eps'][1]:.5f} hartree")
for kind in ('coupled', 'uncoupled'):
    d = boron[kind]
    print(f" {kind}: gamma from 1s {d['shells'][0]:.5f},"
          f" from 2s {d['shells'][1]:.5f}")
    print(f" {kind}: S = {d['S']:+.5f} (force per unit field)")
print(f" applied field: {applied:.1f} MV/m")
for kind in ('coupled', 'uncoupled'):
    print(f" net field at nucleus, {kind}:"
          f" {applied * (1 - boron[kind]['gamma']):.3f} MV/m")
errors = []
for M in (12, 24, FULL):
    g = solve_ion(*ions['B+'], M=M)['coupled']['gamma']
    errors.append(abs(g - 4 / 5))
    print(f" coupled, {M} functions per l: |gamma-N/Z| = {errors[-1]:.1e}")
assert errors[2] < errors[0]

# ---- independent Gaussian finite-field HF calculation for He ----
gauss = []
print("He, finite-field HF in Gaussian bases: alpha (a.u.), gamma")
for name in ('aug-cc-pvdz', 'aug-cc-pvqz'):
    mol = gto.M(atom='He 0 0 0', basis=name, verbose=0)
    z = mol.intor('int1e_r')[2]
    with mol.with_rinv_origin((0, 0, 0)):
        grad = mol.intor('int1e_iprinv')[2]
    nuclear_field = grad + grad.T
    h0, step, dms = scf.hf.get_hcore(mol), 0.002, []
    for sign in (1, -1):
        mf = scf.RHF(mol)
        mf.conv_tol = 1e-13
        mf.get_hcore = lambda *args, s=sign: h0 + s * step * z
        mf.kernel()
        assert mf.converged
        dms.append(mf.make_rdm1())
    d1 = (dms[0] - dms[1]) / (2 * step)
    gauss.append((-np.sum(d1 * z), -np.sum(d1 * nuclear_field)))
    print(f" {name}: {gauss[-1][0]:.4f}, {gauss[-1][1]:.4f}")
alpha_he = results['He']['coupled']['alpha']
assert abs(gauss[1][0] / alpha_he - 1) < 0.01
assert abs(gauss[1][1] - 1) < abs(gauss[0][1] - 1)

print("finished without a failed check")
```

Output:

```
1D correlated model, 2 electrons, field 0.01 a.u.
 centre force/field, invariant repulsion: 2.00000
 same, non-invariant repulsion: 3.01238
Shielding factors gamma (dimensionless), HF, 48 functions per l
 ion  N  Z   N/Z      coupled   uncoupled  S/Z
 H-   2  1  2.00000  2.00000   1.43127   -0.56873
 He   2  2  1.00000  1.00000   0.83335   -0.16665
 Li+  2  3  0.66667  0.66667   0.58842   -0.07825
 Be   4  4  1.00000  1.00000   1.77036   +0.77036
 B+   4  5  0.80000  0.80000   1.41904   +0.61904
Polarizability (a.u.): coupled, uncoupled
 H-  91.4059  44.5030
 He  1.3222  0.9972
 Li+ 0.1895  0.1580
 Be  45.6164  30.5527
 B+  11.3790  8.1438
Frozen local Hartree potential: gamma, excess over N/Z
 H-  3.33861  +1.33861
 He  1.23636  +0.23636
 Li+ 0.76316  +0.09649
Be coupled |gamma-N/Z|: 2.3e-05 with 30 functions, 4.9e-09 with 48
B+ worked example
 orbital energies 1s, 2s: -8.18592, -0.87382 hartree
 coupled: gamma from 1s -0.55961, from 2s 1.35961
 coupled: S = +5.07165 (force per unit field)
 uncoupled: gamma from 1s 0.37133, from 2s 1.04772
 uncoupled: S = +3.09521 (force per unit field)
 applied field: 100.0 MV/m
 net field at nucleus, coupled: 20.000 MV/m
 net field at nucleus, uncoupled: -41.904 MV/m
 coupled, 12 functions per l: |gamma-N/Z| = 1.2e-02
 coupled, 24 functions per l: |gamma-N/Z| = 2.0e-05
 coupled, 48 functions per l: |gamma-N/Z| = 1.3e-10
He, finite-field HF in Gaussian bases: alpha (a.u.), gamma
 aug-cc-pvdz: 1.3039, 0.9605
 aug-cc-pvqz: 1.3216, 0.9951
finished without a failed check
```
